**Full synergy with unsaturated etching per cycle**

The program treats a reactant that diffuses through the film it forms, followed by a second reactant that removes the film. The film thickness $x$ obeys $x^2+Ax=bE$, where $E$ is exposure, $A$ is twice the ratio of diffusivity to interface rate constant, and $b$ sets the parabolic growth. The program asserts that this law and its local exponent $(x+A)/(2x+A)$ agree with a numerical moving-boundary diffusion calculation within stated tolerances, and that the remaining thickness error scales with dissolved loading. It also asserts the two pressure laws, the site-limited exponent, the layer-by-layer sum and the steady cycles with limited removal. From 10 to 1000 Torr s the calculated oxide depth rises from 0.28 to 3.70 nm per cycle, while the estimated departure from full synergy stays below one part in a million. Here only metal that leaves the wafer counts as etched; the first reactant alone still converts oxide to film. Removal of bare oxide by the second reactant alone is set to zero as a premise. With removal limited to 0.30 nm of film, the steady depth per cycle, reached after the leftover film has built up, is the same at 10 and 40 Torr s, but it doubles when the removal capacity is doubled at 40 Torr s.

## Verification by program

```python
# RESULT UNDER TEST
# Reactant A converts a solid to a non-volatile film; reactant B removes only
# that film. Neither etches alone (synergy 1), yet the film made per cycle obeys
#     x^2 + A x = b E,      local exponent n = (x + A) / (2 x + A) >= 1/2,
# so etching per cycle does not saturate and tends to sqrt(E).
# x: film thickness (nm); E: exposure = pressure * time (Torr s)
# A = 2 D / k (nm); b = 2 D * loading / pressure (nm^2 / (Torr s))
# D: diffusivity of A in the film (nm^2/s); k: interface rate constant (nm/s)
# loading: dissolved reactant at the outer surface / reactant bound in the film
# swelling: film volume / volume of solid consumed, per metal atom
# Example: rough regime of alumina with HF and trimethylaluminium.
import numpy as np
from scipy.integrate import solve_ivp
from scipy import constants as const

# ---------- chosen model parameters and rough material data ----------
temperature = 573.0            # K
pressure = 1.0                 # Torr
A_len = 0.40                   # nm
b_par = 0.045                  # nm^2 / (Torr s)
loading = 0.01
density_film, density_oxide = 2.9, 3.1       # g/cm^3, rough
mass_Al, mass_F, mass_O, mass_H = 26.982, 18.998, 15.999, 1.008
mass_film = mass_Al + 3 * mass_F             # AlF3
mass_oxide = mass_Al + 1.5 * mass_O          # AlO1.5
swelling = (mass_film / density_film) / (mass_oxide / density_oxide)
volume_film = mass_film / density_film / const.N_A * 1e21   # nm^3 per AlF3
layer = volume_film ** (1 / 3)               # nm
D = b_par * pressure / (2 * loading)
k = 2 * D / A_len


def parabolic(exposure, A=A_len, b=b_par):
    """Positive root of x^2 + A x = b E."""
    return 2 * b * exposure / (A + np.sqrt(A * A + 4 * b * exposure))


def exponent(x, A=A_len):
    return (x + A) / (2 * x + A)


def diffusion_film(times, load, diff, rate, cells=30):
    """Moving-boundary diffusion with storage of dissolved reactant.
    Concentration is scaled by its outer value, position by film thickness."""
    h = 1.0 / cells
    y = np.linspace(0, 1, cells + 1)

    def rhs(t, state):
        s, inner = state[0], state[1:]
        g = diff / (2 * h * s)
        r = g * (4 * inner[-1] - inner[-2])
        q = 3 * g + rate
        u_end = 2 * r / (q + np.sqrt(q * q + 4 * load * rate * r))
        u = np.concatenate(([1.0], inner, [u_end]))
        speed = load * rate * u_end
        second = (u[2:] - 2 * u[1:-1] + u[:-2]) / h**2
        first = (u[2:] - u[:-2]) / (2 * h)
        du = diff / s**2 * second + y[1:-1] * speed / s * first
        return np.concatenate(([speed], du))

    start = np.concatenate(([1e-5], np.ones(cells - 1)))
    sol = solve_ivp(rhs, (0, times[-1]), start, method="BDF",
                    t_eval=times, rtol=1e-7, atol=1e-10)
    assert sol.success
    return sol.y[0]


# ---------- parabolic law and exponent against the diffusion problem ----------
exposures = np.array([1.0, 10.0, 100.0, 1000.0])
step = 0.02
times = np.sort(np.concatenate([exposures * (1 - step), exposures,
                                exposures * (1 + step)])) / pressure
numeric = diffusion_film(times, loading, D, k).reshape(4, 3)
x_num = numeric[:, 1]
n_num = np.log(numeric[:, 2] / numeric[:, 0]) / np.log((1 + step) / (1 - step))
x_law = parabolic(exposures)
n_law = exponent(x_law)
# the quasi-steady law neglects terms of relative order "loading"
assert np.all(np.abs(x_num / x_law - 1) < loading)
assert np.all(np.abs(n_num - n_law) < 0.003)
assert np.all(n_num > 0.5)

# the remaining error must be proportional to the dissolved loading
D_big = b_par * pressure / (2 * 10 * loading)
x_big = diffusion_film([10.0], 10 * loading, D_big, 2 * D_big / A_len)[0]
error_small = 1 - x_num[1] / x_law[1]
error_big = 1 - x_big / x_law[1]
assert 7 < error_big / error_small < 12

# ---------- pressure four times larger, time four times shorter ----------
x_henry = diffusion_film([2.5], 4 * loading, D, k)[0]
x_sieverts = diffusion_film([2.5], 2 * loading, D, k)[0]
x_sieverts_law = parabolic(10.0, b=b_par / 2)
assert abs(x_henry / x_law[1] - 1) < 4 * loading
assert abs(x_sieverts / x_sieverts_law - 1) < 2 * loading

# ---------- site-limited reaction for contrast ----------
site_dose = 2.0                # Torr s
site = solve_ivp(lambda e, c: (1 - c) / site_dose, (0, 11), [0.0],
                 t_eval=[8.0, 9.9, 10.0, 10.1], rtol=1e-10, atol=1e-12).y[0]
n_site_num = np.log(site[3] / site[1]) / np.log(10.1 / 9.9)
u_site = 10.0 / site_dose
n_site = u_site / np.expm1(u_site)
assert abs(n_site_num - n_site) < 1e-4

# ---------- removal step with limited capacity: a false plateau ----------


def steady_cycle(exposure, capacity, cycles=200):
    """Integrate growth cycle by cycle; return film grown and film left."""
    left = 0.0
    for _ in range(cycles):
        grown_to = solve_ivp(lambda e, x: b_par / (2 * x + A_len),
                             (0, exposure), [left],
                             rtol=1e-8, atol=1e-11).y[0, -1]
        growth = grown_to - left
        left = grown_to - min(grown_to, capacity)
    return growth, left


capacity = 0.30                # nm of film removed at most per cycle
crossover = (capacity**2 + A_len * capacity) / b_par
plateau = []
for exposure, cap in [(2.0, capacity), (10.0, capacity), (40.0, capacity),
                      (40.0, 2 * capacity)]:
    growth, left = steady_cycle(exposure, cap)
    left_law = max(0.0, (b_par * exposure - A_len * cap - cap**2) / (2 * cap))
    growth_law = min(cap, parabolic(exposure))
    assert abs(growth - growth_law) < 1e-5
    assert abs(left - left_law) < 1e-4
    plateau.append((exposure, cap, growth / swelling, left))

# ---------- splitting one exposure among ten cycles ----------
one_cycle = x_num[2] / swelling
ten_cycles = 10 * x_num[1] / swelling
assert 1 < ten_cycles / one_cycle < np.sqrt(10)

# ---------- size of neglected effects ----------
kT = const.k * temperature
torr = const.torr
# sublimation of the fluoride, the only loss in A alone (rough 3 eV, 1500 K)
sublimation_energy, sublimation_T = 3.0, 1500.0
vapour = const.atm * np.exp(-sublimation_energy * const.e / const.k
                            * (1 / temperature - 1 / sublimation_T))
loss_flux = vapour / np.sqrt(2 * np.pi * mass_film * const.atomic_mass * kT)
loss_rate = loss_flux * volume_film * 1e-27 * 1e9 / swelling    # nm/s of oxide
depth = x_law / swelling
synergy_gap = loss_rate * exposures / pressure / depth
assert np.all(synergy_gap < 1e-4)
# gas supply to a flat surface against the greatest demand
supply = pressure * torr / np.sqrt(
    2 * np.pi * (mass_H + mass_F) * const.atomic_mass * kT)
demand = 3 / (volume_film * 1e-27) * loading * k * 1e-9
assert demand < 0.01 * supply
# atomic layering: each layer waits for the resistance of the layers above it
count = 12
wait = sum(layer * (2 * m * layer + A_len) / b_par for m in range(count))
assert abs(parabolic(wait, A=A_len - layer) / (count * layer) - 1) < 1e-10
x_layered = parabolic(exposures, A=A_len - layer)
# temperature error of 5 K with an assumed 0.5 eV barrier in b
barrier = 0.5
factor = np.exp(barrier * const.e / const.k
                * (1 / temperature - 1 / (temperature + 5)))
hot_change = parabolic(10.0, b=b_par * factor) / x_law[1] - 1
deficit = 1 - parabolic(8.0) / x_law[1]
deficit_site = 1 - site[0] / site[2]

# ---------- printed numbers ----------
print(f"temperature {temperature:.0f} K, HF pressure {pressure:.1f} Torr")
print(f"A = {A_len:.2f} nm, b = {b_par:.3f} nm^2/(Torr s)")
print(f"loading = {loading:.2f}, D = {D:.2f} nm^2/s, k = {k:.2f} nm/s")
print(f"rough densities: fluoride {density_film}, oxide {density_oxide} g/cm^3")
print(f"swelling ratio v = {swelling:.3f}, fluoride layer a = {layer:.3f} nm")
print("E (Torr s) | x law, x diffusion (nm) | oxide depth (nm) | n law, n diff.")
for i, e in enumerate(exposures):
    print(f"{e:6.0f} | {x_law[i]:.4f}, {x_num[i]:.4f} | {depth[i]:.4f}"
          f" | {n_law[i]:.4f}, {n_num[i]:.4f}")
print(f"depth ratio, 1000 against 10 Torr s: {depth[3] / depth[1]:.2f}")
print(f"depth ratio, 20 against 10 Torr s: {parabolic(20.0) / x_law[1]:.3f}")
print(f"quasi-steady error at 10 Torr s, loading 0.01: {100*error_small:.3f} %")
print(f"quasi-steady error at 10 Torr s, loading 0.10: {100*error_big:.3f} %")
print("4 Torr for 2.5 s instead of 1 Torr for 10 s, film by diffusion:")
print(f"  uptake as P: {x_henry:.4f} nm; as sqrt P: {x_sieverts:.4f} nm"
      f" (law {x_sieverts_law:.4f} nm)")
print(f"site-limited case, E0 = {site_dose:.1f} Torr s: n at 10 Torr s ="
      f" {n_site:.4f} (integrated {n_site_num:.4f})")
print(f"depth lost by 20 % less dose at 10 Torr s: diffusion {100*deficit:.1f} %,"
      f" site-limited {100*deficit_site:.2f} %")
print(f"100 Torr s in one cycle: {one_cycle:.3f} nm; in ten: {ten_cycles:.3f} nm;"
      f" ratio {ten_cycles / one_cycle:.3f}")
print(f"false plateau begins at {crossover:.2f} Torr s for R = {capacity:.2f} nm")
for e, cap, d, left in plateau:
    print(f"  E = {e:.0f} Torr s, R = {cap:.2f} nm: oxide depth {d:.4f} nm/cycle,"
          f" film left {left:.3f} nm")
print(f"rough sublimation inputs: {sublimation_energy:.1f} eV,"
      f" 1 atm at {sublimation_T:.0f} K")
print(f"fluoride vapour pressure: {vapour / torr:.1e} Torr")
print(f"sublimation loss in A alone, as oxide: {loss_rate:.1e} nm/s")
print(f"1 - S at 10 Torr s: {synergy_gap[1]:.1e};"
      f" at 1000 Torr s: {synergy_gap[3]:.1e}")
print(f"greatest HF demand / gas supply: {demand / supply:.1e}")
for i in (1, 2, 3):
    print(f"layer formula, continuous count, at {exposures[i]:.0f} Torr s: x ="
          f" {x_layered[i]:.3f} nm, change"
          f" {100 * (x_layered[i] / x_law[i] - 1):.1f} %,"
          f" n = {exponent(x_layered[i], A_len - layer):.3f}")
print(f"5 K hotter, assumed barrier {barrier:.1f} eV, at 10 Torr s:"
      f" depth change {100 * hot_change:.1f} %")
print("checks complete")
```

Running it gives:

```
temperature 573 K, HF pressure 1.0 Torr
A = 0.40 nm, b = 0.045 nm^2/(Torr s)
loading = 0.01, D = 2.25 nm^2/s, k = 11.25 nm/s
rough densities: fluoride 2.9, oxide 3.1 g/cm^3
swelling ratio v = 1.761, fluoride layer a = 0.364 nm
E (Torr s) | x law, x diffusion (nm) | oxide depth (nm) | n law, n diff.
     1 | 0.0915, 0.0914 | 0.0520 | 0.8430, 0.8424
    10 | 0.5000, 0.4991 | 0.2840 | 0.6429, 0.6428
   100 | 1.9307, 1.9273 | 1.0965 | 0.5469, 0.5470
  1000 | 6.5112, 6.5001 | 3.6978 | 0.5149, 0.5149
depth ratio, 1000 against 10 Torr s: 13.02
depth ratio, 20 against 10 Torr s: 1.539
quasi-steady error at 10 Torr s, loading 0.01: 0.186 %
quasi-steady error at 10 Torr s, loading 0.10: 1.797 %
4 Torr for 2.5 s instead of 1 Torr for 10 s, film by diffusion:
  uptake as P: 0.4963 nm; as sqrt P: 0.3137 nm (law 0.3148 nm)
site-limited case, E0 = 2.0 Torr s: n at 10 Torr s = 0.0339 (integrated 0.0339)
depth lost by 20 % less dose at 10 Torr s: diffusion 13.5 %, site-limited 1.17 %
100 Torr s in one cycle: 1.095 nm; in ten: 2.834 nm; ratio 2.590
false plateau begins at 4.67 Torr s for R = 0.30 nm
  E = 2 Torr s, R = 0.30 nm: oxide depth 0.0912 nm/cycle, film left 0.000 nm
  E = 10 Torr s, R = 0.30 nm: oxide depth 0.1704 nm/cycle, film left 0.400 nm
  E = 40 Torr s, R = 0.30 nm: oxide depth 0.1704 nm/cycle, film left 2.650 nm
  E = 40 Torr s, R = 0.60 nm: oxide depth 0.3408 nm/cycle, film left 1.000 nm
rough sublimation inputs: 3.0 eV, 1 atm at 1500 K
fluoride vapour pressure: 3.8e-14 Torr
sublimation loss in A alone, as oxide: 1.6e-09 nm/s
1 - S at 10 Torr s: 5.8e-08; at 1000 Torr s: 4.4e-07
greatest HF demand / gas supply: 2.1e-06
layer formula, continuous count, at 10 Torr s: x = 0.653 nm, change 30.6 %, n = 0.514
layer formula, continuous count, at 100 Torr s: x = 2.103 nm, change 8.9 %, n = 0.504
layer formula, continuous count, at 1000 Torr s: x = 6.690 nm, change 2.7 %, n = 0.501
5 K hotter, assumed barrier 0.5 eV, at 10 Torr s: depth change 5.8 %
checks complete
```
